# Joule heating of a metallic racetrack during a nanosecond current pulse

## Problem

A racetrack memory moves magnetic domain walls along a metal strip by sending current pulses through it. A ferromagnetic alloy strip carries a uniform current density \(j=10^{12}\ \mathrm{A/m^2}\). Its resistivity is \(\rho=2\times10^{-7}\ \Omega\,\mathrm{m}\) and its heat capacity per volume is \(C=4\times10^{6}\ \mathrm{J/(m^3\,K)}\). The current is held constant during the pulse, which starts with everything at 300 K.

(a) How fast does the strip warm if no heat leaves it?

(b) The strip is 20 nm thick and lies on SiO2. How much of the adiabatic rise survives after 1 ns?

(c) What happens in a pulse long enough to move a wall by a micrometre?

For the oxide, take the rough values \(k=1.4\ \mathrm{W/(m\,K)}\) for the thermal conductivity and \(c=1.6\times10^{6}\ \mathrm{J/(m^3\,K)}\) for the heat capacity.

## Solution

### (a) The adiabatic rate

**Power density.** Let \(n\) electrons per volume, of mass \(m\) and charge magnitude \(e\), be accelerated by a field \(E\) between collisions. The acceleration has magnitude \(g=eE/m\). Collisions occur at random with mean free time \(\tau\), so the flight times \(t\) have the distribution \(e^{-t/\tau}/\tau\), and each collision leaves the electron with a random direction.

Because collisions have no memory, the time elapsed since the last one, seen at a random instant, has this same distribution. Its mean is \(\tau\), so the drift speed is \(g\tau\) and

\[
j=ne\,g\tau=\frac{ne^2\tau}{m}E ,\qquad\text{so}\qquad E=\rho j,\quad \rho=\frac{m}{ne^2\tau}.
\]

An electron that starts a flight with velocity \(\mathbf v_0\) gains the energy

\[
\tfrac12 m|\mathbf v_0+\mathbf g t|^2-\tfrac12 m v_0^2=m\,\mathbf v_0\!\cdot\!\mathbf g\,t+\tfrac12 m g^2t^2 .
\]

The first term averages to zero over the directions of \(\mathbf v_0\). In the second, \(\langle t^2\rangle=2\tau^2\), so the mean gain per flight is \(mg^2\tau^2\). In a steady current this energy passes to the lattice. There are \(n/\tau\) collisions per volume and time, hence

\[
p=\frac{n}{\tau}\,mg^2\tau^2=\frac{ne^2\tau}{m}E^2=jE=\rho j^2 .
\]

**Temperature.** Let \(\Delta T\) be the rise above the starting temperature. With no heat loss, all the power goes into warming the metal:

\[
C\,\frac{d\Delta T}{dt}=\rho j^2,\qquad r\equiv\frac{d\Delta T}{dt}=\frac{\rho j^2}{C}.
\]

The volume of the strip has cancelled, so its length, width and thickness do not matter here. The numbers give

\[
p=(2\times10^{-7})(10^{12})^2=2\times10^{17}\ \mathrm{W/m^3},
\]

\[
r=\frac{2\times10^{17}}{4\times10^{6}}=5\times10^{10}\ \mathrm{K/s}=50\ \mathrm{K/ns}.
\]

At fixed \(\rho\) and \(C\) the rate goes as \(j^2\): it is 0.5 K/ns at \(10^{11}\ \mathrm{A/m^2}\) and 200 K/ns at \(2\times10^{12}\ \mathrm{A/m^2}\).

The value of \(C\) is reasonable for a metal. A classical lattice stores \(3k_B\) per atom, which for a rough density of \(9\times10^{28}\) atoms per cubic metre gives \(3.7\times10^{6}\ \mathrm{J/(m^3\,K)}\).

**Rising resistivity.** The resistivity of a metal usually grows with temperature. Write it as \(\rho(1+\alpha\Delta T)\), with the rough value \(\alpha=2\times10^{-3}\ \mathrm{K^{-1}}\). At fixed current,

\[
\frac{d\Delta T}{dt}=r(1+\alpha\Delta T).
\]

Separating the variables and integrating from \(\Delta T=0\) gives

\[
\frac1\alpha\ln(1+\alpha\Delta T)=rt,\qquad \Delta T=\frac{e^{\alpha rt}-1}{\alpha}.
\]

After 1 ns, \(\alpha rt=0.1\) and \(\Delta T=52.6\) K instead of 50 K. At this current density and pulse length the correction is small.

### (b) Heat lost to the oxide in the first nanosecond

Treat the strip as a wide film of thickness \(d\), uniform in temperature and in perfect thermal contact with a deep oxide. Keep \(\rho\) constant. In the oxide, at depth \(z\), the temperature rise \(\theta(z,t)\) obeys

\[
c\,\partial_t\theta=k\,\partial_z^2\theta,\qquad \theta(0,t)=\Delta T(t).
\]

Take the Laplace transform in time, with variable \(s\) and zero initial rise. The solution that decays with depth is \(\hat\theta=\widehat{\Delta T}\,e^{-z\sqrt{cs/k}}\). The heat flux entering the oxide is therefore

\[
\hat q=-k\,\partial_z\hat\theta\big|_{z=0}=\sqrt{kc}\,\sqrt{s}\;\widehat{\Delta T}.
\]

The energy balance of the film per unit area, \(Cd\,d\Delta T/dt=pd-q\), becomes

\[
Cd\,s\,\widehat{\Delta T}=\frac{pd}{s}-\sqrt{kc}\,\sqrt s\,\widehat{\Delta T}.
\]

Divide by \(Cd\), use \(p/C=r\), and define \(a=\sqrt{kc}/(Cd)\):

\[
\widehat{\Delta T}=\frac{r}{s\,(s+a\sqrt s)}=\frac{r}{s^2}\,\frac{1}{1+a/\sqrt s}=r\sum_{n=0}^{\infty}(-a)^n s^{-2-n/2}.
\]

The inverse transform of \(s^{-2-n/2}\) is \(t^{1+n/2}/\Gamma(2+n/2)\). With \(x=a\sqrt t\),

\[
\Delta T=rt\sum_{n=0}^{\infty}\frac{(-x)^n}{\Gamma(2+n/2)}=rt\left(1-\frac{4x}{3\sqrt\pi}+\frac{x^2}{2}-\dots\right).
\]

The sum has a closed form. The function \(f(x)=e^{x^2}\mathrm{erfc}\,x\) satisfies \(f'=2xf-2/\sqrt\pi\) and \(f(0)=1\). Inserting \(f=\sum_m c_mx^m\) gives \(c_0=1\), \(c_1=-2/\sqrt\pi\) and \(m\,c_m=2c_{m-2}\), which is solved by \(c_m=(-1)^m/\Gamma(1+m/2)\). Removing the first two terms of \(f\) and setting \(m=n+2\) leaves \(x^2\) times the sum above. Therefore

\[
\Delta T=r\tau_L\left[e^{x^2}\mathrm{erfc}\,x-1+\frac{2x}{\sqrt\pi}\right],\qquad x=\sqrt{\frac{t}{\tau_L}},\quad \tau_L=\frac1{a^2}=\frac{(Cd)^2}{kc}.
\]

The adiabatic law is the limit \(t\ll\tau_L\). The correction starts as \(\sqrt t\), so it becomes noticeable well before \(t\) reaches \(\tau_L\). For the given film, \(Cd=0.08\ \mathrm{J/(m^2\,K)}\) and

\[
\tau_L=\frac{(0.08)^2}{1.4\times1.6\times10^{6}}\ \mathrm{s}=2.86\ \mathrm{ns}.
\]

For a uniform film in perfect contact, the rise is already 10% below the adiabatic value after 0.06 ns. The metal's finite conductivity shifts this to about 0.07 ns, and the contact resistance introduced below delays it to about 0.3 ns. At 1 ns, \(x=0.59\) and the formula gives 34 K, about two thirds of the adiabatic 50 K.

**Contact, width and film conductivity.** A real interface resists heat flow. With a rough contact conductance \(G=10^{8}\ \mathrm{W/(m^2\,K)}\), a numerical solution of the heat equation for film and oxide gives 39 K for a wide track. This calculation has 100 nm of oxide above silicon, which is treated as a perfect heat sink. The poorer contact keeps about 5 K more in the metal. For a track 200 nm wide, heat also spreads sideways in the oxide, which lowers the rise by 0.4 K.

The metal's own conductivity follows from the Wiedemann-Franz law, \(\kappa=(\pi^2/3)(k_B/e)^2T/\rho=36.6\ \mathrm{W/(m\,K)}\) at 300 K. With perfect contact, using this \(\kappa\) instead of one a hundred times larger changes the mean rise at 1 ns by 0.1 K. Treating the film as uniform is therefore adequate.

Resistivity drift adds at most the 2.6 K found in (a), because a leaking film is cooler and gains less extra power. The rise after 1 ns is thus about 40 K. The figure of 50 K per nanosecond is the initial rate, and at constant resistivity it gives an upper bound on the rise.

### (c) A longer pulse

At a rough wall speed of 100 m/s, a wall travels 100 nm in 1 ns and needs 10 ns for a micrometre. The table gives the rise of the film's mean temperature at constant resistivity. The last two rows include the contact resistance and the 100 nm oxide.

| Case | 1 ns | 10 ns |
|---|---:|---:|
| No heat loss | 50 K | 500 K |
| Wide track | 39 K | 209 K |
| 200 nm track | 39 K | 183 K |

At 10 ns and constant resistivity, the adiabatic estimate is too high by more than a factor of two relative to either leaking track. Sideways spreading, negligible at 1 ns, now removes 26 K.

**The steady limit.** If the current stays on and the silicon stays cold, a wide track approaches a state in which all the heat flows down to the silicon. The flux leaving the film is \(pd=4\times10^{9}\ \mathrm{W/m^2}\). It causes a temperature drop \(pdL/k\) across the oxide of thickness \(L\), and \(pd/G\) across the contact.

Inside the film, at distance \(y\) from the top, the downward flux is \(py\), so \(-\kappa\,dT/dy=py\). Integrating from \(y\) to \(d\) gives \(T(y)-T(d)=p(d^2-y^2)/(2\kappa)\), whose average over the film is \(pd^2/(3\kappa)\). The mean rise is

\[
S=pd\left(\frac Lk+\frac1G+\frac{d}{3\kappa}\right)=286+40+0.7\ \mathrm{K}\approx326\ \mathrm{K}.
\]

This is a ceiling only if the resistivity is constant and the silicon stays cold. Under a track many micrometres wide, the silicon surface itself warms by tens of kelvin within 100 ns, and the film can then pass this value. If the silicon stays cold but the power grows by the factor \(1+\alpha\Delta T\), taken at the film's mean temperature, the steady rise satisfies \(\Delta T=S(1+\alpha\Delta T)\), or

\[
\Delta T=\frac{S}{1-\alpha S}.
\]

Here \(\alpha S=0.65\), which nearly triples the rise, to over 900 K. The linear resistivity law and the constant material data cannot be trusted that far. The result does show that a long pulse at this current density is dangerous for a wide track, and that for \(\alpha S\ge1\) this model has no steady state at all. The 10 ns entries in the table are likewise too low on this account: at a rise of 183 K the resistivity would be 37% higher. Including this growth throughout the pulse raises the 10 ns entries to about 286 K for the wide track (37% higher) and about 246 K for the 200 nm track (35% higher).

## Comparison with real tracks

The chosen values are meant to represent an alloy strip about 20 nm thick on oxidised silicon. Tracks can also be multilayers only a few nanometres thick. With perfect contact \(\tau_L\propto d^2\) at fixed material data. A contact resistance weakens this dependence on thickness, but such thin tracks still leave the adiabatic regime much sooner. At \(10^{12}\ \mathrm{A/m^2}\), heat loss is the largest correction computed here for a 1 ns pulse; together with the resistivity drift it moves the rise from 50 K to about 40 K. At higher current density the drift matters more. At \(2\times10^{12}\ \mathrm{A/m^2}\), \(\alpha rt=0.4\) after 1 ns, and the formula in (a) gives a rise 23% above \(rt\), a correction about as large as the heat loss. The estimate leaves out cooling by air and by the electrical contacts, which would lower the temperature, and warming of the silicon, which would raise it. It also neglects the temperature dependence of the heat capacities and the short delay between heating of the electrons and of the lattice. The numerical output lists the main values used here.

## Computed values

```
current density: 1.0e+12 A/m2
resistivity: 2.0e-07 ohm m
heat capacity of metal: 4.0e+06 J/(m3 K)
classical lattice heat capacity: 3.73e+06 J/(m3 K)
  for rough atom density: 9.0e+28 1/m3
electric field in track: 2.0e+05 V/m
Joule power density: 2.00e+17 W/m3
free-flight power density: 2.00e+17 W/m3
adiabatic heating rate: 5.00e+10 K/s
adiabatic heating rate: 50.0 K/ns
rate at 1.0e+11 A/m2: 0.50 K/ns
rate at 5.0e+11 A/m2: 12.50 K/ns
rate at 2.0e+12 A/m2: 200.00 K/ns
adiabatic time for 100 K rise: 2.00 ns
film thickness: 20 nm; track width: 200 nm
oxide thickness: 100 nm
oxide conductivity (rough): 1.4 W/(m K)
oxide heat capacity (rough): 1.6e+06 J/(m3 K)
contact conductance (rough): 1.0e+08 W/(m2 K)
starting temperature: 300 K
metal thermal conductivity (W-F): 36.6 W/(m K)
resistivity coefficient (rough): 2.0e-03 1/K
1 ns adiabatic rise with resistivity drift: 52.6 K
leak time tau_L: 2.86 ns
time for 10% loss, perfect contact: 0.061 ns
formula with oxide loss, 0.1 ns: 4.37 K (adiabatic 5.0 K)
formula with oxide loss, 0.3 ns: 12.00 K (adiabatic 15.0 K)
formula with oxide loss, 1.0 ns: 34.16 K (adiabatic 50.0 K)
1 ns heat flow, nearly uniform film: 34.16 K
1 ns heat flow, real film conductivity: 34.27 K
1 ns, wide track with contact resistance: 39.1 K
1 ns, 200 nm track with contact resistance: 38.7 K
wall speed (rough): 100 m/s
wall travel in 1 ns: 100 nm
wall travel in 10 ns: 1000 nm
10 ns adiabatic rise, constant resistivity: 500 K
10 ns, wide track, constant resistivity: 209 K
10 ns, 200 nm track, constant resistivity: 183 K
resistivity increase at that last rise: 37 %
steady rise, wide track, formula: 326.4 K
steady rise, wide track, heat flow: 326.4 K
```
